Correlated Langevin forces for simulating laser intensity noise

Two simulations of the same 1550 nm laser at 35 mA use random forces of the same strengths. Between 4 and 8 GHz their photon-number noise is 1.00 and 1.01 times one linearised prediction. Between 0.12 and 0.49 GHz the ratios are 0.98 and 2.55. The second simulation draws the carrier and photon forces independently; the first gives them a negative correlation. The missing correlation has to be found in the events that make the noise, and its effect must be strong at low frequency and nearly invisible at the resonance.

**Where the correlation comes from**

Let N be the number of carriers in the active region and S the number of photons in a single mode. Both are taken as uniform over the cavity. Five kinds of event change them, each independent of the others once N and S are given:

pump: N → N+1, rate P = η_i I/q
recombination outside the mode: N → N−1, rate N/τ
emission into the mode: N → N−1, S → S+1, rate CN(u+1)
absorption: N → N+1, S → S−1, rate C N_tr u
photon loss: S → S−1, rate S/τ_p

Here I is the current, η_i the injection efficiency, τ the carrier lifetime, τ_p the photon lifetime and N_tr the carrier number at transparency. The "+1" is spontaneous emission into the mode. Gain compression enters through

u = S/(1+εS),

and is assumed to reduce stimulated emission and absorption equally. The pump is assumed Poissonian.

In a short time dt, an event of rate λ occurs K times, where K has mean λ dt and variance λ dt. If it changes N by a and S by b, it adds a²λ dt to the variance of the change in N, b²λ dt to that of S, and abλ dt to their covariance. Independent events add. With

R = CN(u+1) + C N_tr u

for the total exchange rate between carriers and photons, the sums are

Q_NN = P + N/τ + R
Q_SS = R + S/τ_p
Q_NS = −R.

Emission has ab = (−1)(+1) = −1, and absorption has ab = (+1)(−1) = −1. Their mean effects oppose each other, but their contributions to the covariance have the same sign.

When many events occur in dt while the rates hardly change, the Poisson fluctuations may be replaced by Gaussian ones:

dN/dt = P − N/τ − CN(u+1) + C N_tr u + F_N
dS/dt = CN(u+1) − C N_tr u − S/τ_p + F_S
⟨F_i(t)F_j(t′)⟩ = Q_ij δ(t−t′).

No factor 2 stands before Q_ij; it is the full force strength. The equations are read in the Itô sense, with strengths evaluated at the start of each increment.

**The operating point and the Cholesky factor**

In the steady state, adding the two mean equations removes the exchange terms:

0 = P − N/τ − S/τ_p, so S = τ_p(P − N/τ).

Inserting this into the photon equation leaves one equation for N. The example has P = 1.748×10¹⁷ s⁻¹, τ = 1 ns and τ_p = 2.468 ps. The solution is N₀ = 6.730×10⁷, and

S₀ = 2.468×10⁻¹² × (1.748 − 0.673)×10¹⁷ ≈ 2.65×10⁵.

The force strengths there are Q_NN = 6.249×10¹⁷, Q_SS = 4.903×10¹⁷ and Q_NS = −3.829×10¹⁷ s⁻¹. The correlation coefficient is

ρ = Q_NS/√(Q_NN Q_SS) = −0.692.

The covariance of 200,000 independently drawn sets of event counts gives −0.691.

The forces are therefore far from perfectly anticorrelated, so a single random number with opposite signs would not do. A limit shows what sets ρ. Far above threshold P ≈ S/τ_p and N/τ is negligible. Neglecting spontaneous emission into the mode, net gain equals loss: C(N−N_tr)u = S/τ_p. With the inversion factor n_sp = N/(N−N_tr), this gives R = (2n_sp−1)S/τ_p, hence Q_NN = Q_SS = 2n_sp S/τ_p and

ρ → −(2n_sp−1)/(2n_sp).

This is −1/2 for complete inversion and approaches −1 when n_sp is large.

To make two correlated increments from independent standard normal numbers z₁ and z₂, write

w_N = L₁₁ z₁
w_S = L₂₁ z₁ + L₂₂ z₂.

Matching ⟨w_N²⟩ = Q_NN dt, ⟨w_N w_S⟩ = Q_NS dt and ⟨w_S²⟩ = Q_SS dt in turn gives

L₁₁ = √(Q_NN dt)
L₂₁ = Q_NS dt/L₁₁
L₂₂ = √(Q_SS dt − L₂₁²).

The last root is real if Q_NN Q_SS − Q_NS² ≥ 0. With A = P + N/τ and B = S/τ_p,

(A+R)(R+B) − R² = AB + R(A+B),

which is positive whenever A, B and R are. For dt = 2 ps the factors are L₁₁ = 1118, L₂₁ = −685 and L₂₂ = 715 particles. They are recomputed at every step because the rates follow N and S.

**Why the resonance hides the error**

Write N = N₀ + n and S = S₀ + s and keep first order in n and s. Since

du/dS = [(1+εS) − εS]/(1+εS)² = 1/(1+εS)²,

differentiating the mean rates gives

dn/dt = −γ_NN n − γ_NS s + F_N
ds/dt = γ_SN n − γ_SS s + F_S

with

γ_NN = 1/τ + C(u+1), γ_SN = C(u+1)
γ_NS = C(N₀−N_tr)/(1+εS₀)², γ_SS = 1/τ_p − γ_NS.

For a time factor e^{iωt}, the first equation gives n = (F_N − γ_NS s)/(iω+γ_NN). Substitute this into the second and multiply by iω+γ_NN:

[(iω+γ_NN)(iω+γ_SS) + γ_SN γ_NS] s = γ_SN F_N + (iω+γ_NN)F_S.

Define ω_R² = γ_NN γ_SS + γ_SN γ_NS and γ = γ_NN + γ_SS. The bracket is then

D(ω) = ω_R² − ω² + iωγ.

In the squared modulus of the right-hand side, the cross term is 2 Re[γ_SN(γ_NN − iω)]Q_NS = 2γ_SN γ_NN Q_NS. The relative intensity noise (RIN) is defined here as the one-sided density in Hz of s/S₀. The factor 2 below folds negative frequencies onto positive ones:

RIN = (2/S₀²)[γ_SN² Q_NN + (γ_NN²+ω²)Q_SS + 2γ_SN γ_NN Q_NS]/|D|².

The cross term does not grow with ω, whereas the photon-force term contains ω²Q_SS. The example has γ_NN = 4.643×10⁹ s⁻¹ and γ_SN = 3.643×10⁹ s⁻¹, so

2γ_SN γ_NN |Q_NS| = 1.30×10³⁷ s⁻³.

At the resonance, 6.12 GHz, ω_R²Q_SS = 7.3×10³⁸ s⁻³, about 56 times larger. Omitting the cross term there raises RIN by 0.08 dB. The two terms are equal at ω = √(1.30×10³⁷/4.903×10¹⁷) = 5.1×10⁹ s⁻¹, or 0.8 GHz. At that frequency omitting the cross term still raises RIN by 2.3 dB, and below it the error grows towards 5 dB. Above it the error falls to 1.0 dB at 1.5 GHz and 0.3 dB at 3 GHz.

The low-frequency limit shows what it does. Since γ_NN = γ_SN + 1/τ, the driving term at ω = 0 is

γ_SN F_N + γ_NN F_S = γ_SN(F_N+F_S) + F_S/τ.

Exchange events leave N+S unchanged, so they cancel from F_N+F_S. Its strength is

Q_NN + Q_SS + 2Q_NS = P + N/τ + S/τ_p = 3.495×10¹⁷ s⁻¹.

Its cross-strength with F_S is Q_NS + Q_SS = S/τ_p. The numerator at zero frequency is therefore

γ_SN²(P+N/τ+S/τ_p) + 2(γ_SN/τ)(S/τ_p) + Q_SS/τ²
= (4.64 + 0.78 + 0.49)×10³⁶ = 5.91×10³⁶ s⁻³.

Independent forces omit the negative cross term, −1.30×10³⁷ s⁻³, and so give 1.89×10³⁷ s⁻³, which is 3.2 times the correct value. At 0.1 GHz the correct RIN is −161.0 dB/Hz and the uncorrelated one −156.1 dB/Hz. A carrier lost by emission is a photon gained; independent forces turn this exchange into fictitious creation and destruction of N+S.

**The second fault: the time step**

The Euler method multiplies a free oscillation of eigenvalue Λ by 1+Λdt in each step. Here Λ = −γ/2 ± iΩ, and the product of the two eigenvalues is |Λ|² = ω_R². The squared amplitude is therefore multiplied by

|1+Λdt|² = 1 − γdt + ω_R²dt².

The fraction of the energy lost per step, divided by dt, has thus fallen from about γ to γ − ω_R²dt. With γ = 9.20×10⁹ s⁻¹, ω_R² = 1.48×10²¹ s⁻² and dt = 2 ps, it falls to 6.24×10⁹ s⁻¹. If the noise input is unchanged, the variance should rise by about 9.20/6.24 − 1 = 47%. Solving the linear covariance equation for the discrete Euler scheme gives 48%, relative to the continuous-time variance. Correct forces alone do not give correct noise.

A Heun step removes this leading error. Let x = (N,S), let f(x) be the mean rates and w = (w_N,w_S):

x* = x + f(x)dt + w
x_new = x + ½[f(x)+f(x*)]dt + w.

For the linearised drift, the free factor becomes 1+Λdt+(Λdt)²/2. For an undamped oscillation with θ = ω_R dt, its squared modulus is

(1−θ²/2)² + θ² = 1 + θ⁴/4,

so the spurious growth of order θ² is gone. The full covariance calculation gives a variance error of −0.1% at the same step.

The same w, made from the strengths at x, appears in both lines. Averaging the Cholesky factor between x and x* would correlate the factor with its own random numbers and add a mean force absent from the Itô equations.

**Measuring a weak floor beside a strong peak**

Each run records K = 8192 values at 2 ps spacing, or T = 16.4 ns, after 2 ns of settling. Let x_j be the relative deviation from the mean over all paths and times, and h_j a window. White noise of two-sided density G has sample variance G/dt, so

⟨|Σ h_j x_j e^{−iωj dt}|²⟩ = (G/dt) Σh_j².

The one-sided estimate is therefore

RIN_est = 2dt ⟨|Σ h_j x_j e^{−iωj dt}|²⟩/Σh_j².

For a smooth spectrum the same normalisation holds to the resolution of the window.

The resonance reaches −127.8 dB/Hz, 33 dB above the value at 0.1 GHz. Without a taper, the record's spectral kernel is T[sin(πfT)/(πfT)]², whose average far from its centre is 1/(2π²f²T). Treat the resonance as lines at ±6.12 GHz that share the relative variance (0.0195)². Their leakage into the one-sided estimate near zero frequency is about

2 × (0.0195)²/(2π²f²T) ≈ 6×10⁻¹⁷ Hz⁻¹.

This is nearly as large as the 7.9×10⁻¹⁷ Hz⁻¹ to be measured at 0.1 GHz. A Hann window, h_j = ½ − ½cos(2πj/K), is used because its sidelobe power falls as the inverse sixth power of the frequency distance instead of the inverse square.

With 1000 paths and Cholesky forces, the simulated RIN divided by the linearised RIN is 0.98 in the band 0.12–0.49 GHz, 1.00 at 4–8 GHz and 1.01 at 12–20 GHz. The rms photon fluctuation is 1.95% of the mean in both the simulation and the linear theory. Such small relative fluctuations are the condition for the comparison. Near or below threshold S₀ is small, linearisation can fail, and Gaussian steps can even make S negative.

The run with independent forces, 400 paths, agrees within 3% with its own linear spectrum in the low band, where Q_NS has been set to zero. Its factor 2.55 is thus the predicted consequence of the missing term. The total photon variance would have revealed little, because the resonance dominates it.

A third run, with 500 paths, draws Poisson counts for the individual events and uses neither Q nor a Cholesky factor. Its ratios to the linearised RIN are 1.021 in the low band and 0.972 in the peak band. The first supports the negative covariance. The second is further from one than sampling would usually make it. Take a Lorentzian peak of width γ/2π = 1.46 GHz, with a fraction 0.78 of its area inside the 4–8 GHz band. With bins 0.061 GHz apart and a Hann correlation factor of 1.94, the relative standard error is about

(1/0.78) √[1.94 × 0.061/(π × 1.46 × 500)] ≈ 0.9%.

The deficit is about three times this. One run cannot tell a rare sampling deviation from a small systematic error. The event run therefore confirms the mean RIN of the peak band to about 3%, and no finer claim is made from it.

**The light that leaves the cavity**

A detector sees the photon flux through a mirror. Even with correct internal forces, adding independent shot noise to the internal RIN repeats the original fault, because a photon that reaches the detector is a photon the cavity has lost.

Let κ be the escape rate per photon through one mirror. The flux is Φ = κS + f_o, where f_o has strength κS₀. The same events enter F_S as −f_o, so the cross-strength of F_S and f_o is −κS₀; F_N and f_o are uncorrelated. The photon response to F_S is

H(ω) = (iω+γ_NN)/D(ω).

The spectrum of δΦ = κs + f_o has three parts: κ² times the spectrum of s, the shot term κS₀, and the cross term 2κ Re[H](−κS₀). Multiplying by 2/(κS₀)² gives

RIN_out = RIN + 2/(κS₀) − (4/S₀)Re H(ω).

For an ideal detector at one mirror, κS₀ = 1.62×10¹¹ × 2.65×10⁵ = 4.30×10¹⁶ s⁻¹, and the shot term is 4.7×10⁻¹⁷ Hz⁻¹. At zero frequency the last term is

−4γ_NN/(S₀ω_R²) = −4.7×10⁻¹⁷ Hz⁻¹.

They nearly cancel here because κ happens to lie close to ω_R²/(2γ_NN); other mirrors or currents would give another balance. In the low band the event run gives −159.8 dB/Hz for the output and the formula −159.9 dB/Hz. Merely adding shot noise gives −158.2 dB/Hz.

A limit tests the signs. Far above threshold, neglect N/τ, 1/τ beside γ_SN, spontaneous emission into the mode, and compression. Then P = S₀/τ_p, γ_NN = γ_SN, γ_SS = 0 and ω_R² = γ_SN/τ_p. At zero frequency

RIN = (2/S₀²)γ_SN²(2S₀/τ_p)/(γ_SN/τ_p)² = 4τ_p/S₀,

while (4/S₀)Re H = 4τ_p/S₀. The two cancel and RIN_out = 2/(κS₀). In this limit a Poissonian pump produces a Poissonian output at low frequency. Particle conservation makes the total photon loss follow the pump, and the random share of a Poissonian stream that leaves through one mirror is again Poissonian.

**How far the numbers carry to a real laser**

The parameters are rough typical values for an InGaAsP/InP quantum-well laser: a 300 µm cavity, a calculated threshold of 13.4 mA and 5.5 mW from one mirror. Among the effects sized here, a departure from the assumed Poissonian pump can change the low-frequency floor most. A driver with current noise of 1 nA/√Hz adds η_i²i²/(2q²) = 1.2×10¹⁹ s⁻¹ to Q_NN, where i is that noise density. This is about 71 times P, and it raises the internal RIN at 0.1 GHz by 14.5 dB. That noise density is large, about ten times the shot noise √(2qI) = 0.11 nA/√Hz of the current, and it is assumed to reach the diode at 0.1 GHz; an added 0.1 nA/√Hz would raise RIN by 1.0 dB. A noiseless pump would lower it by 2.1 dB. A noiseless current of which a random fraction η_i = 0.8 reaches the active region leaves a strength (1−η_i)P and lowers it by 1.6 dB. With the operating point held fixed, a differential carrier lifetime of τ/3 changes RIN by +2.7 dB at 0.1 GHz and −1.7 dB at the peak. The linear gain law gives n_sp = 2.28; using 1.6 in the force strengths alone lowers the peak by 1.5 dB. Carrier capture in 10 ps with escape in 100 ps would lower the resonance frequency by between 4 and 5%. Self-heating is estimated at 1.9 K, which raises the threshold by about 3%. Side modes, optical feedback and flicker noise are left out and have not been sized. The agreement within a few per cent thus concerns the solution of the stated model; the prediction for a particular device is uncertain by decibels. The numerical output lists the remaining inputs and values.

Computed values

```
active length, width, thickness: 300 um, 2 um, 35 nm
confinement 0.06, group index 3.7, injection efficiency 0.8
differential gain 6.0e-16 cm2, transparency 1.8e+18 cm-3
internal loss 10 cm-1, total mirror loss 40 cm-1
compression 1.5e-17 cm3, carrier lifetime 1.0 ns
wavelength 1550 nm, current 35 mA, threshold 13.41 mA
C = 1.3890e+04 s-1, Ntr = 3.7800e+07, eps = 4.2857e-08 per photon
photon lifetime 2.468 ps, one-mirror escape rate 1.6205e+11 s-1
steady state N0 = 6.7298e+07, S0 = 2.6526e+05, eps*S0 = 0.0114
carrier density 3.205e+18 cm-3, power from one mirror 5.51 mW
pump 1.7476e+17 s-1, N0/tau 6.7298e+16 s-1, S0/tau_p 1.0746e+17 s-1
QNN 6.2494e+17, QSS 4.9034e+17, QNS -3.8288e+17 s-1
QNN+QSS+2QNS = 3.4952e+17 s-1
force correlation: formula -0.6917, event counts -0.6909
Cholesky for 2 ps: L11 1117.98, L21 -684.95, L22 715.22 (particles)
gNN 4.6431e+09, gSN 3.6431e+09, gNS 4.0057e+11, gSS 4.5573e+09 s-1
omega_R/2pi 6.124 GHz, damping 9.2004e+09 s-1
RIN peak -127.80 dB/Hz at 6.123 GHz
linear RIN at 0.1 GHz: 7.922e-17 1/Hz = -161.01 dB/Hz
same without cross term: -156.07 dB/Hz
cross-term omission at peak changes RIN by 0.076 dB
rms photon fluctuation: linear 1.954 %, simulated 1.953 %
variance error at this step: Euler 48.1 %, Heun -0.105 %
paths: Cholesky 1000, uncorrelated 400, events 500
record 16.38 ns, burn-in 2.0 ns, bin 61.04 MHz
low band 0.122-0.488 GHz; peak band 4-8 GHz; high band 12-20 GHz
low band RIN: simulated -159.89, linear -159.81 dB/Hz, ratio 0.9829
peak band RIN: simulated -131.37, linear -131.37 dB/Hz, ratio 1.0005
high band RIN: simulated -146.66, linear -146.71 dB/Hz, ratio 1.0118
Poisson-event/linear ratio: low 1.0213, peak 0.9716
uncorrelated run/correct linear: low 2.546, peak 1.007
uncorrelated run/its own linear spectrum, low band: 0.9729
output shot-noise level -163.32 dB/Hz
output RIN, low band: events -159.82, formula -159.86 dB/Hz
output RIN, low band, shot noise merely added: -158.21 dB/Hz
output events/formula ratio: low 1.0083, peak 0.9731
neglected: driver noise 1 nA/sqrt(Hz) changes 0.1 GHz RIN by 14.49 dB
neglected: noiseless pump changes 0.1 GHz RIN by -2.08 dB
neglected: differential lifetime tau/3: 2.73 dB at 0.1 GHz, -1.68 dB at peak
neglected: inversion factor 1.6 instead of 2.28: -1.53 dB at peak
neglected: capture 10 ps, escape 100 ps: resonance shift -4.7 %
heating inputs: 1.2 V, 60 K/W, T0 = 55 K
neglected: self-heating 1.86 K, threshold rise 3.4 %
neglected: cavity round-trip frequency 135 GHz
neglected: thermal photon factor exp(-h nu/kT) at 300 K = 3.7e-14
```
